# Wigner-Smith and dwell-time matrices: the interference term near channel thresholds: a program that tests the result

```python
"""Wigner-Smith matrix versus dwell-time matrix in a multichannel conductor.

Result under test (hbar = m = 1, Hartree atomic units):
    Q = -i S^dagger dS/dE = D + T + I
    D : overlaps of unit-flux scattering states inside the scatterer
    T : overlaps of their evanescent tails in the leads
    I : (i/2) (K S - S^dagger K), K = diag(1/k^2) over open channels
Each lead has two channels.  Slots are L1, L2, R1, R2.
delta is the energy measured from the threshold of channel 2.
The limits of Q at that threshold are tested against a separate
boundary-value calculation made exactly at threshold.
"""
import numpy as np
import sympy as sp
from scipy.linalg import expm
from scipy.constants import physical_constants

thresholds = np.array([0.0, 0.30])
widths = [2.0, 1.5]
potentials = [
    np.array([[-0.40, 0.20], [0.20, -0.30]], dtype=complex),
    np.array([[0.10, 0.15j], [-0.15j, -0.50]], dtype=complex),
]
attosecond = physical_constants["atomic unit of time"][0] * 1e18
old = [0, 2]
new = [1, 3]


def generators(delta):
    """First-order generators for the vector (phi, dphi/dx)."""
    kinetic = np.array([thresholds[1] - thresholds[0] + delta, delta])
    result = []
    for potential in potentials:
        block = np.zeros((4, 4), dtype=complex)
        block[:2, 2:] = np.eye(2)
        block[2:, :2] = 2 * (potential - np.diag(kinetic))
        result.append(block)
    return result, np.tile(2 * kinetic, 2)


def matching(delta):
    """Linear conditions on boundary values and outward slopes."""
    layers, k_squared = generators(delta)
    transfer = np.eye(4, dtype=complex)
    for layer, width in zip(layers, widths):
        transfer = expm(layer * width) @ transfer
    unit = np.eye(4)
    on_value = np.hstack([transfer[:, :2], -unit[:, :2]])
    on_slope = np.hstack([-transfer[:, 2:], -unit[:, 2:]])
    return layers, k_squared, on_value, on_slope


def scatter(delta):
    """Return S, closed-channel amplitudes and left boundary data."""
    layers, k_squared, on_value, on_slope = matching(delta)
    is_open = k_squared > 0
    rate = 1j * np.sqrt(k_squared.astype(complex))
    norm = np.where(is_open, np.abs(k_squared) ** -0.25, 1.0)
    incoming = np.eye(4)[:, is_open]
    outgoing_matrix = on_value * norm + on_slope * (norm * rate)
    incoming_matrix = on_value * norm - on_slope * (norm * rate)
    outgoing = np.linalg.solve(outgoing_matrix, -incoming_matrix @ incoming)
    values = norm[:, None] * (incoming + outgoing)
    slopes = (norm * rate)[:, None] * (outgoing - incoming)
    left_state = np.vstack([values[:2], -slopes[:2]])
    return (outgoing[is_open], outgoing[~is_open], left_state,
            layers, k_squared, is_open)


nodes, weights = np.polynomial.legendre.leggauss(20)


def time_matrices(delta):
    """Q from the energy derivative; D from quadrature; T and I."""
    s, closed, state, layers, k_squared, is_open = scatter(delta)
    step = 0.02 * min(abs(delta), 0.1)
    derivative = (scatter(delta - 2 * step)[0]
                  - 8 * scatter(delta - step)[0]
                  + 8 * scatter(delta + step)[0]
                  - scatter(delta + 2 * step)[0]) / (12 * step)
    q = -1j * s.conj().T @ derivative
    d = np.zeros_like(q)
    for layer, width in zip(layers, widths):
        for node, weight in zip(nodes, weights):
            wave = (expm(layer * width * (node + 1) / 2) @ state)[:2]
            d += weight * width / 2 * wave.conj().T @ wave
        state = expm(layer * width) @ state
    tail = np.zeros_like(q)
    if np.any(~is_open):
        kappa = np.sqrt(-k_squared[~is_open])
        tail = closed.conj().T @ (closed / (2 * kappa[:, None]))
    inverse = np.diag(1 / k_squared[is_open])
    interference = 0.5j * (inverse @ s - s.conj().T @ inverse)
    return s, q, d, tail, interference


def relative(actual, expected):
    return np.linalg.norm(actual - expected) / np.linalg.norm(expected)


# Identity on both sides of threshold, with a nonsymmetric S.
above = [5.0, 0.5, 0.15, 1e-2, 1e-4, 1e-6, 1e-8]
below = [-0.05, -1e-2, -1e-4, -1e-6, -1e-8]
data = {delta: time_matrices(delta) for delta in above + below}
worst = 0.0
for delta, (s, q, d, tail, interference) in data.items():
    assert np.allclose(s.conj().T @ s, np.eye(len(s)), atol=1e-9)
    assert np.linalg.eigvalsh(d).min() > -1e-9
    mismatch = relative(d + tail + interference, q)
    worst = max(worst, mismatch)
    # Finite differences near the square-root threshold limit accuracy.
    assert mismatch < 2e-6, (delta, mismatch)
s, q, d, tail, interference = data[0.15]
asymmetry = np.linalg.norm(s - s.T)
assert asymmetry > 1e-2
assert relative(d, q) > 1e-2
assert relative(data[-0.05][2] + data[-0.05][4], data[-0.05][1]) > 1e-3

# One-channel hard wall: integrate the wave and differentiate S.
k, length, x = sp.symbols("k length x", positive=True)
wall_s = -sp.exp(2 * sp.I * k * length)
wave = (sp.exp(-sp.I * k * x) + wall_s * sp.exp(sp.I * k * x)) / sp.sqrt(k)
density = sp.powsimp(sp.expand(wave * sp.conjugate(wave)))
wall_d = sp.integrate(density, (x, -length, 0))
wall_q = -sp.I * sp.conjugate(wall_s) * sp.diff(wall_s, k) / k
for wave_number, distance in [(0.7, 1.3), (1.1, 2.4)]:
    point = {k: wave_number, length: distance}
    dwell = complex(sp.N(wall_d.subs(point)))
    delay = complex(sp.N(wall_q.subs(point)))
    correction = np.sin(2 * wave_number * distance) / wave_number**2
    assert abs(delay - 2 * distance / wave_number) < 1e-10
    assert abs(delay - dwell - correction) < 1e-10
small = complex(sp.N(wall_d.subs({k: 1e-3, length: 1.0}), 30))
assert abs(small / (4e-3 / 3) - 1) < 1e-5

# Boundary-value problem exactly at the upper threshold.
_, k_squared, on_value, on_slope = matching(0.0)
k_old = np.sqrt(k_squared[old])
norm_old = k_old ** -0.5
out_old = on_value[:, old] * norm_old + on_slope[:, old] * (1j * k_old * norm_old)
in_old = on_value[:, old] * norm_old - on_slope[:, old] * (1j * k_old * norm_old)
system = np.hstack([out_old, on_value[:, new]])
zeta = np.linalg.solve(system, -on_slope[:, new])[2:]
a0 = np.linalg.solve(system, -in_old)[2:]
assert relative(-2j * (zeta - zeta.conj().T), a0 @ a0.conj().T) < 1e-9
singular = np.linalg.svd(a0, compute_uv=False)


def limit_errors(delta):
    k_new = np.sqrt(2 * delta)
    q_above = data[delta][1]
    q_below = data[-delta][1]
    eigenvalues = np.linalg.eigvalsh((q_above + q_above.conj().T) / 2)
    half_spread = (eigenvalues[-1] - eigenvalues[0]) / 2
    return np.array([
        relative(k_new * q_above[np.ix_(new, new)], zeta + zeta.conj().T),
        relative(k_new**1.5 * q_above[np.ix_(new, old)], 0.5j * a0),
        abs(half_spread * k_new**1.5 / (singular[0] / 2) - 1),
        relative(2 * k_new * q_below, a0.conj().T @ a0),
    ])


coarse = limit_errors(1e-6)
fine = limit_errors(1e-8)
assert np.all(fine < 0.02), fine
assert np.all(fine < 0.5 * coarse), (coarse, fine)
d_coarse = data[1e-6][2][np.ix_(new, new)]
d_fine = data[1e-8][2][np.ix_(new, new)]
assert abs(np.linalg.norm(d_coarse) / np.linalg.norm(d_fine) / 10 - 1) < 0.05
assert relative(data[1e-6][1][np.ix_(old, old)],
                data[1e-8][1][np.ix_(old, old)]) < 0.05
near_eigenvalues = np.linalg.eigvalsh(
    (data[1e-8][1] + data[1e-8][1].conj().T) / 2)
assert near_eigenvalues[0] < 0 < near_eigenvalues[-1]


def show(number):
    return f"{number.real:.6f}{number.imag:+.6f}i"


print("Channel thresholds (E_h):", thresholds)
print("Layer widths (a0):", widths)
for index, potential in enumerate(potentials, 1):
    print(f"Layer {index}: V11, V22, V12 (E_h):", potential[0, 0].real,
          potential[1, 1].real, potential[0, 1])
print("Example energy (E_h):", f"{thresholds[1] + 0.15:.2f}")
print("k1, k2 (1/a0):", f"{np.sqrt(0.9):.6f}, {np.sqrt(0.3):.6f}")
print("S(L2,L2), dimensionless:", show(s[1, 1]))
print("S(L2,L1), dimensionless:", show(s[1, 0]))
print("S(L1,L2), dimensionless:", show(s[0, 1]))
print("Norm of S minus transpose:", f"{asymmetry:.6f}")
for name, matrix in [("Q", q), ("D", d), ("I", interference)]:
    print(f"{name} diagonal L1,L2,R1,R2 (hbar/E_h):",
          np.array2string(np.diag(matrix).real, precision=5))
    print(f"{name}(L2,L1) (hbar/E_h):", show(matrix[1, 0]))
print("Q(L2,L2) (as):", f"{q[1, 1].real * attosecond:.4f}")
print("Relative error if I is omitted:", f"{relative(d, q):.5f}")
print("Largest relative identity error, all energies:", f"{worst:.2e}")
print("Above: E-threshold (E_h); D,I,Q at L2,L2; |Q(L2,L1)| (hbar/E_h)")
for delta in above:
    _, qq, dd, _, ii = data[delta]
    print(f"{delta:.1e}  {dd[1, 1].real:.5e}  {ii[1, 1].real:.5e}"
          f"  {qq[1, 1].real:.5e}  {abs(qq[1, 0]):.5e}")
print("Below: E-threshold (E_h); D,T,I,Q at L1,L1 (hbar/E_h)")
for delta in below:
    _, qq, dd, tt, ii = data[delta]
    print(f"{delta:.1e}  {dd[0, 0].real:.5e}  {tt[0, 0].real:.5e}"
          f"  {ii[0, 0].real:.5e}  {qq[0, 0].real:.5e}")
print("zeta(L,L), zeta(R,R) (a0):", show(zeta[0, 0]), show(zeta[1, 1]))
print("a0 matrix singular values (atomic units):",
      np.array2string(singular, precision=6))
print("Q eigenvalues 1e-8 E_h above threshold (hbar/E_h):")
print(np.array2string(near_eigenvalues, precision=5))
print("Limit errors at 1e-6 E_h: Qcc, Qco, eigenvalue spread, Qoo below")
print(np.array2string(coarse, precision=3))
print("Same limit errors at 1e-8 E_h:")
print(np.array2string(fine, precision=3))
print("no test failed")
```

Output:

```
Channel thresholds (E_h): [0.  0.3]
Layer widths (a0): [2.0, 1.5]
Layer 1: V11, V22, V12 (E_h): -0.4 -0.3 (0.2+0j)
Layer 2: V11, V22, V12 (E_h): 0.1 -0.5 0.15j
Example energy (E_h): 0.45
k1, k2 (1/a0): 0.948683, 0.547723
S(L2,L2), dimensionless: 0.041293+0.278255i
S(L2,L1), dimensionless: -0.016912+0.037068i
S(L1,L2), dimensionless: 0.271878+0.050108i
Norm of S minus transpose: 1.109460
Q diagonal L1,L2,R1,R2 (hbar/E_h): [3.70617 3.68178 3.51684 3.13335]
Q(L2,L1) (hbar/E_h): 0.218681+0.135078i
D diagonal L1,L2,R1,R2 (hbar/E_h): [3.38945 4.60929 3.46738 3.40947]
D(L2,L1) (hbar/E_h): 0.308299+0.314308i
I diagonal L1,L2,R1,R2 (hbar/E_h): [ 0.31672 -0.92752  0.04946 -0.27611]
I(L2,L1) (hbar/E_h): -0.089618-0.179230i
Q(L2,L2) (as): 89.0579
Relative error if I is omitted: 0.36027
Largest relative identity error, all energies: 1.24e-07
Above: E-threshold (E_h); D,I,Q at L2,L2; |Q(L2,L1)| (hbar/E_h)
5.0e+00  1.06375e+00  2.23377e-03  1.06599e+00  1.33829e-02
5.0e-01  2.70768e+00  -8.81151e-02  2.61956e+00  1.74933e-01
1.5e-01  4.60929e+00  -9.27517e-01  3.68178e+00  2.57036e-01
1.0e-02  9.42739e+00  1.59038e+01  2.53312e+01  1.34031e+00
1.0e-04  3.42871e+00  7.69566e+02  7.72995e+02  6.16080e+01
1.0e-06  3.91277e-01  8.81336e+03  8.81375e+03  2.32223e+03
1.0e-08  3.96228e-02  8.92605e+04  8.92606e+04  7.47873e+04
Below: E-threshold (E_h); D,T,I,Q at L1,L1 (hbar/E_h)
-5.0e-02  4.73810e+00  7.79576e-01  5.89346e-01  6.10702e+00
-1.0e-02  4.25111e+00  1.31437e+00  5.48340e-01  6.11382e+00
-1.0e-04  4.11288e+00  1.60302e+01  5.49493e-01  2.06926e+01
-1.0e-06  4.10176e+00  1.71547e+02  5.57417e-01  1.76206e+02
-1.0e-08  4.10059e+00  1.72859e+03  5.58408e-01  1.73325e+03
zeta(L,L), zeta(R,R) (a0): 6.320517+3.397861i 2.861527+1.608799i
a0 matrix singular values (atomic units): [4.439135 0.566323]
Q eigenvalues 1e-8 E_h above threshold (hbar/E_h):
[-1254989.23024  -169000.6275    167734.51744  1385953.53637]
Limit errors at 1e-6 E_h: Qcc, Qco, eigenvalue spread, Qoo below
[0.014 0.015 0.005 0.023]
Same limit errors at 1e-8 E_h:
[0.001 0.001 0.001 0.002]
no test failed
```
